# Entropic softening of polarization by two trilinearly coupled modes: a program that tests the result

```python
# Result under test: two classical harmonic modes x, y (stiffness k1, k2) coupled
# to a fixed polarization P by the cell energy g*P*x*y lower the polar stiffness
# per volume from a to a - kT*g^2/(v*k1*k2), where v is the cell volume.
# The closed free energy is (kT/2)*ln(1 - P^2/Pc^2), with Pc = sqrt(k1*k2)/|g|.
# Definitions are evaluated by quadrature, determinants and normal modes;
# derived formulas are compared with them. SI units are used internally.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

kB, hbar, eps0, charge = const.k, const.hbar, const.epsilon_0, const.e
nm = 1e-9
ev_nm2 = charge / nm**2
T = 300.0
T_hot = 358.0
kT = kB * T
v = 0.13 * nm**3
k1, k2 = 400 * ev_nm2, 600 * ev_nm2
g = 100.0
eps_bare = 30.0
a = 1 / (eps0 * (eps_bare - 1))
field = 1e8
thickness = 10 * nm


def mode_statistics(P, temp=T, force=0.0, c1=0.0, c2=0.0, u=0.0):
    """Free energy, mean energy and <xy> of the modes by direct quadrature."""
    thermal = kB * temp
    s = np.linspace(-14, 14, 561)
    x = (s * np.sqrt(thermal / k1))[:, None]
    y = (s * np.sqrt(thermal / k2))[None, :]
    energy = (0.5 * (k1 + c1 * P**2) * x**2 + 0.5 * (k2 + c2 * P**2) * y**2
              + g * P * x * y - force * x + 0.25 * u * (x**4 + y**4))
    weight = np.exp(-energy / thermal)
    total = weight.sum()
    area = (x[1, 0] - x[0, 0]) * (y[0, 1] - y[0, 0])
    free = -thermal * np.log(total * area)
    return free, (weight * energy).sum() / total, (weight * x * y).sum() / total


def curvature(function, step):
    """Second derivative at zero of an even function, fourth-order stencil."""
    return (-function(2 * step) + 16 * function(step)
            - 15 * function(0.0)) / (6 * step**2)


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Stability limit: zero of the lowest eigenvalue of the mode matrix.
Pc = np.sqrt(k1 * k2) / abs(g)
lowest = lambda P: np.linalg.eigvalsh([[k1, g * P], [g * P, k2]])[0]
assert close(brentq(lowest, 0.0, 5.0), Pc, 1e-9)

# Closed free energy, correlation, equipartition and entropy at finite P.
F0, U0, _ = mode_statistics(0.0)
for ratio in (0.3, 0.6):
    P = ratio * Pc
    F, U, xy = mode_statistics(P)
    log_term = np.log(1 - ratio**2)
    assert close(F - F0, 0.5 * kT * log_term, 1e-8)
    assert close(xy, -kT * g * P / (k1 * k2 - g**2 * P**2), 1e-8)
    assert close(U, kT, 1e-8)
    entropy_gain = ((U - F) - (U0 - F0)) / kT
    assert close(entropy_gain, -0.5 * log_term, 1e-7)

# Main result at two temperatures.
step = 0.04 * Pc
drop_cell = kT * g**2 / (k1 * k2)
for temp in (T, T_hot):
    measured = -curvature(lambda P: mode_statistics(P, temp)[0], step)
    assert close(measured, kB * temp * g**2 / (k1 * k2), 1e-4)
drop = drop_cell / v
drop_hot = kB * T_hot * g**2 / (v * k1 * k2)
a_eff = a - drop
eps_eff = 1 + 1 / (eps0 * a_eff)

# Polarization in a field from the numerically averaged mode force.
P_field = brentq(lambda P: a * P + g * mode_statistics(P)[2] / v - field,
                 0.0, 0.2)
assert close(P_field, field / a_eff, 1e-4)

# Frozen mode: a fixed force gives x a mean value x0 at P = 0.
x0 = 0.03 * nm
measured = -curvature(lambda P: mode_statistics(P, force=k1 * x0)[0], step)
assert close(measured, g**2 / k2 * (kT / k1 + x0**2), 3e-4)
static_drop = g**2 * x0**2 / (k2 * v)

# Biquadratic coupling: each mode stiffens by a set fraction at P_ref.
P_ref, stiffening = 0.5, 0.25
c1, c2 = stiffening * k1 / P_ref**2, stiffening * k2 / P_ref**2
biquadratic_cell = kT * (c1 / k1 + c2 / k2)
measured = curvature(lambda P: mode_statistics(P, c1=c1, c2=c2)[0], step)
assert abs(measured - (biquadratic_cell - drop_cell)) < 1e-3 * drop_cell
break_even = 0.5 * P_ref**2 * g**2 / (k1 * k2)

# Quartic mode energy u*x^4/4: cumulant formula against full quadrature.
u = 4e5 * charge / nm**4


def quartic_variance(k):
    width = np.sqrt(kT / k)
    boltz = lambda s: np.exp(-0.5 * s**2 - 0.25 * u * width**4 * s**4 / kT)
    return width**2 * (quad(lambda s: s**2 * boltz(s), -12, 12)[0]
                       / quad(boltz, -12, 12)[0])


anharmonic_cell = g**2 * quartic_variance(k1) * quartic_variance(k2) / kT
measured = -curvature(lambda P: mode_statistics(P, u=u)[0], step)
assert close(measured, anharmonic_cell, 1e-4)
anharmonic_factor = anharmonic_cell / drop_cell

# Dispersion: k(q) = k*(1 - s*gamma(q)) on a simple cubic lattice.
spread = 0.5


def dispersion_factor(L):
    c = np.cos(2 * np.pi * np.arange(L) / L)
    gamma = (c[:, None, None] + c[None, :, None] + c[None, None, :]) / 3
    return np.mean(1 / (1 - spread * gamma)**2)


L = 4
shift = np.roll(np.eye(L), 1, axis=0)
hop, one = shift + shift.T, np.eye(L)
neighbours = (np.kron(np.kron(hop, one), one) + np.kron(np.kron(one, hop), one)
              + np.kron(np.kron(one, one), hop))
cells = L**3
lattice = np.eye(cells) - spread * neighbours / 6


def lattice_free_energy(P):
    coupling = P / Pc * np.eye(cells)
    matrix = np.block([[lattice, coupling], [coupling, lattice]])
    return 0.5 * kT * np.linalg.slogdet(matrix)[1] / cells


measured = -curvature(lattice_free_energy, 0.02 * Pc)
assert close(measured, drop_cell * dispersion_factor(L), 2e-4)
dispersion = dispersion_factor(24)

# Quantum modes: closed Matsubara sum against coupled normal-mode frequencies.
mass = 128 * const.atomic_mass
w1, w2 = np.sqrt(k1 / mass), np.sqrt(k2 / mass)
matsubara = lambda w: hbar / (2 * kT * w) / np.tanh(hbar * w / (2 * kT))
quantum = w1**2 * w2**2 * (matsubara(w1) - matsubara(w2)) / (w2**2 - w1**2)


def quantum_free_energy(P):
    squares = np.linalg.eigvalsh(np.array([[k1, g * P], [g * P, k2]]) / mass)
    return kT * np.sum(np.log(2 * np.sinh(hbar * np.sqrt(squares) / (2 * kT))))


assert close(-curvature(quantum_free_energy, step), drop_cell * quantum, 1e-4)

# Device estimates: quartic polar energy with b = a/P_ref^2, and a series layer.
quartic_polar = (P_field / P_ref)**2
layer, eps_layer = 0.5 * nm, 10.0
cap_bare = eps0 * eps_bare / thickness
cap_eff = eps0 * eps_eff / thickness
cap_layer = eps0 / (thickness / eps_eff + layer / eps_layer)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", kT / charge * 1e3, "meV")
show("Cell volume v", v / nm**3, "nm^3")
show("Mode stiffness k1", k1 / ev_nm2, "eV/nm^2")
show("Mode stiffness k2", k2 / ev_nm2, "eV/nm^2")
show("k1 in SI", k1, "N/m")
show("k2 in SI", k2, "N/m")
show("Trilinear coupling g", g, "V")
show("Bare relative permittivity", eps_bare)
show("Bare polar stiffness a", a, "V m/C", 5)
show("Thermal rms x at P=0", np.sqrt(kT / k1) / nm * 1e3, "pm")
show("Thermal rms y at P=0", np.sqrt(kT / k2) / nm * 1e3, "pm")
show("Stability limit Pc", Pc * 100, "uC/cm2")
show("Entropy gain at P=0.6 Pc", entropy_gain, "kB per cell")
show("Mean mode energy / kT at P=0.6 Pc", U / kT, "", 6)
show("Stiffness reduction at 300 K", drop, "V m/C")
show("Reduction / bare stiffness", drop / a * 100, "%")
show("Renormalized stiffness", a_eff, "V m/C", 5)
show("Renormalized relative permittivity", eps_eff, "", 5)
show("Hot temperature", T_hot, "K")
show("Stiffness reduction when hot", drop_hot, "V m/C")
show("Hot reduction / bare stiffness", drop_hot / a * 100, "%")
show("Applied field", field / 1e8, "MV/cm")
show("Polarization at that field, from quadrature", P_field * 100, "uC/cm2", 5)
show("Polarization without mode coupling", field / a * 100, "uC/cm2", 5)
show("(P/Pc)^2 at that field", (P_field / Pc)**2)
show("Film thickness", thickness / nm, "nm")
show("Capacitance density, bare", cap_bare * 100, "uF/cm2", 5)
show("Capacitance density, renormalized", cap_eff * 100, "uF/cm2", 5)
print("Neglected effects, sized with assumed model inputs")
show("Effective mode mass", mass / const.atomic_mass, "u")
show("Mode quantum 1", hbar * w1 / charge * 1e3, "meV")
show("Mode quantum 2", hbar * w2 / charge * 1e3, "meV")
show("Quantum factor on reduction", quantum)
show("Quartic mode constant u", u * nm**4 / charge, "eV/nm^4")
show("Anharmonic factor on reduction", anharmonic_factor)
show("Dispersion spread s", spread)
show("Dispersion factor on reduction", dispersion)
show("Frozen amplitude x0", x0 / nm * 1e3, "pm")
show("Static reduction / bare stiffness", static_drop / a * 100, "%")
show("Static / fluctuation reduction", static_drop / drop)
show("Reference polarization", P_ref * 100, "uC/cm2")
show("Assumed stiffening of each mode there", stiffening * 100, "%")
show("Biquadratic increase / bare stiffness", biquadratic_cell / v / a * 100, "%")
show("Net fluctuation change / bare stiffness",
     (biquadratic_cell - drop_cell) / v / a * 100, "%")
show("Break-even stiffening of each mode there", break_even * 100, "%")
show("Quartic polar increase of E/P, b P^2 / a", quartic_polar * 100, "%")
show("Interface layer thickness", layer / nm, "nm")
show("Interface layer relative permittivity", eps_layer)
show("Capacitance density with layer", cap_layer * 100, "uF/cm2", 5)
show("Capacitance loss from layer", (1 - cap_layer / cap_eff) * 100, "%")
print("PASS")
```

Output:

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Cell volume v: 0.13 nm^3
Mode stiffness k1: 400 eV/nm^2
Mode stiffness k2: 600 eV/nm^2
k1 in SI: 64.09 N/m
k2 in SI: 96.13 N/m
Trilinear coupling g: 100 V
Bare relative permittivity: 30
Bare polar stiffness a: 3.8945e+09 V m/C
Thermal rms x at P=0: 8.039 pm
Thermal rms y at P=0: 6.564 pm
Stability limit Pc: 78.49 uC/cm2
Entropy gain at P=0.6 Pc: 0.2231 kB per cell
Mean mode energy / kT at P=0.6 Pc: 1
Stiffness reduction at 300 K: 5.172e+07 V m/C
Reduction / bare stiffness: 1.328 %
Renormalized stiffness: 3.8428e+09 V m/C
Renormalized relative permittivity: 30.39
Hot temperature: 358 K
Stiffness reduction when hot: 6.172e+07 V m/C
Hot reduction / bare stiffness: 1.585 %
Applied field: 1 MV/cm
Polarization at that field, from quadrature: 2.6023 uC/cm2
Polarization without mode coupling: 2.5677 uC/cm2
(P/Pc)^2 at that field: 0.001099
Film thickness: 10 nm
Capacitance density, bare: 2.6563 uF/cm2
Capacitance density, renormalized: 2.6908 uF/cm2
Neglected effects, sized with assumed model inputs
Effective mode mass: 128 u
Mode quantum 1: 11.43 meV
Mode quantum 2: 14 meV
Quantum factor on reduction: 1
Quartic mode constant u: 4e+05 eV/nm^4
Anharmonic factor on reduction: 0.8035
Dispersion spread s: 0.5
Dispersion factor on reduction: 1.152
Frozen amplitude x0: 30 pm
Static reduction / bare stiffness: 18.49 %
Static / fluctuation reduction: 13.93
Reference polarization: 50 uC/cm2
Assumed stiffening of each mode there: 25 %
Biquadratic increase / bare stiffness: 1.636 %
Net fluctuation change / bare stiffness: 0.3083 %
Break-even stiffening of each mode there: 20.29 %
Quartic polar increase of E/P, b P^2 / a: 0.2709 %
Interface layer thickness: 0.5 nm
Interface layer relative permittivity: 10
Capacitance density with layer: 2.3359 uF/cm2
Capacitance loss from layer: 13.19 %
PASS
```
